# Single-pass internal transmission of a thin absorbing phase-change film

**Data.** A photonic memory uses a phase-change film of thickness \(d=10\) nm. At the vacuum wavelength \(\lambda=1550\) nm the film has extinction coefficient \(\kappa=1.5\). The film is uniform, isotropic, non-magnetic and linear in its response. Light travels along \(z\), normal to the film, which fills \(0<z<d\). Fields vary in time as \(e^{-i\omega t}\), so the complex refractive index of an absorbing medium is \(N=n+i\kappa\) with \(\kappa>0\).

The single-pass internal transmission \(T_{\rm int}\) is the power flux of a forward wave just before the back face, divided by its flux just after the front face. Reflection at the faces and returning waves are excluded.

## Part (a)

*Starting from the wave equation, find \(T_{\rm int}\) in terms of \(\kappa\), \(d\) and \(\lambda\).*

**Answer.** With \(k_0=2\pi/\lambda=\omega/c\), the electric field \(E(z)\) in the film obeys

\[
E''+k_0^2N^2E=0 ,
\]

whose general solution is \(Ae^{ik_0Nz}+Be^{-ik_0Nz}\). With the time factor \(e^{-i\omega t}\), the first term moves towards larger \(z\). A single pass has no returning wave, so \(B=0\) and

\[
E(z)=A\,e^{ik_0nz}\,e^{-k_0\kappa z}.
\]

The real part \(n\) sets the phase and \(\kappa\) sets the decay. The wavelength in \(k_0\) is the vacuum one, because the index already appears separately in \(N\).

The flux follows from the magnetic field. For \(E\) along \(x\), Faraday's law gives \(E'=i\omega\mu_0H\), so \(H=E'/(i\omega\mu_0)\). The time-averaged flux is

\[
S=\tfrac12\,{\rm Re}(EH^*)=\frac{1}{2\omega\mu_0}\,{\rm Im}(E^*E').
\]

For the forward wave \(E'=ik_0NE\), hence \({\rm Im}(E^*E')=k_0n|E|^2\) and

\[
S(z)=\frac{n}{2\mu_0c}|E(z)|^2=S(0)\,e^{-2k_0\kappa z}.
\]

The factor 2 in the exponent comes from squaring the amplitude. Setting \(z=d\),

\[
T_{\rm int}=\frac{S(d)}{S(0)}=e^{-\alpha d},\qquad
\alpha=2k_0\kappa=\frac{4\pi\kappa}{\lambda}.
\]

## Part (b)

*The power absorbed per unit volume is proportional to \(n\kappa|E|^2\). Explain why \(n\) is nevertheless absent from \(\alpha\).*

**Answer.** Differentiate the general flux formula. The term \(|E'|^2\) is real and drops out of the imaginary part, and the wave equation replaces \(E''\):

\[
\frac{dS}{dz}=\frac{1}{2\omega\mu_0}{\rm Im}\left(|E'|^2+E^*E''\right)
=-\frac{k_0^2}{2\omega\mu_0}\,{\rm Im}(N^2)\,|E|^2
=-\frac{k_0}{2\mu_0c}\,2n\kappa\,|E|^2 .
\]

The last step uses \({\rm Im}(N^2)=2n\kappa\) and \(k_0/\omega=1/c\). The absorbed power does contain \(n\), but so does the flux of a forward wave, \(S=n|E|^2/(2\mu_0c)\). Their ratio is

\[
-\frac1S\frac{dS}{dz}=2k_0\kappa=\alpha .
\]

The cancellation needs a single travelling wave. When a returning wave is present, \(S\) is no longer \(n|E|^2/(2\mu_0c)\), and \(n\) matters again, as part (e) shows.

## Part (c)

*Evaluate \(T_{\rm int}\), the absorbed share and the loss in decibels. Compare the result with the linear estimate \(1-\alpha d\) and with the amplitude ratio.*

**Answer.** The absorption coefficient is

\[
\alpha=\frac{4\pi\times1.5}{1550\ {\rm nm}}=0.012161\ {\rm nm^{-1}},
\]

or about \(1.22\times10^5\ {\rm cm^{-1}}\). Therefore \(\alpha d=0.12161\) and

\[
T_{\rm int}=e^{-0.12161}=0.8855 .
\]

To five decimals the exponential is 0.88549, so one decimal in percent gives **88.5 percent**. One pass absorbs 11.45 percent of the flux that has entered. The loss is \(-10\log_{10}T_{\rm int}=0.528\) dB.

The linear estimate gives 87.84 percent. It is low by about 0.7 percentage points, close to the next term of the series, \((\alpha d)^2/2=0.0074\). The amplitude ratio is \(e^{-\alpha d/2}=0.9410\). It describes the field, and its square is the power ratio.

## Part (d)

*How does \(T_{\rm int}\) behave for thin and thick films? How much does it change if \(\kappa\) or \(d\) is wrong by 10 percent, or if light arrives from air at 60 degrees to the normal? For the last case take \(n=7\).*

**Answer.** For \(\alpha d\ll1\) the absorbed share is close to \(\alpha d\) and grows in proportion to thickness. For \(\alpha d\gg1\) the transmission tends to zero. The scale between these limits is \(1/\alpha=82.2\) nm, where the flux has fallen to \(1/e\). Half the flux is lost after \(\ln2/\alpha\approx57\) nm, so the 10 nm film is on the thin side.

Taking the logarithm, \(\ln T_{\rm int}=-4\pi\kappa d/\lambda\), and differentiating at fixed \(\lambda\) gives, to first order,

\[
\frac{\delta T_{\rm int}}{T_{\rm int}}=-\alpha d\left(\frac{\delta\kappa}{\kappa}+\frac{\delta d}{d}\right).
\]

A 10 percent change in either quantity thus moves \(T_{\rm int}\) by about 1.2 percent of itself. Direct evaluation gives 89.63 percent for \(\kappa=1.35\) and 87.48 percent for \(\kappa=1.65\). Thicknesses of 9 nm and 11 nm give the same pair, because only the product \(\kappa d\) enters.

For oblique incidence the wave number along the surface, \(k_0\sin\theta\), is the same in air and film. The wave number normal to the surface is therefore \(k_0N_z\), with

\[
N_z^2=N^2-\sin^2\theta=(46.75+21i)-0.75=46+21i .
\]

Its root has imaginary part 1.511 instead of 1.5. The decay factor \(e^{-2k_0d\,{\rm Im}N_z}\) is then 88.47 percent. The high index bends the light almost to the normal, so the angle hardly matters for the internal transmission.

## Part (e)

*The film now lies between air (\(n_0=1\)) and a glass with \(n_s=1.44\), and has \(n=7\). Light arrives from air at normal incidence. Find the transmittance \(T\) into the glass and explain why it differs from \(T_{\rm int}\).*

**Answer.** At a face between media \(a\) and \(b\), \(E\) and \(E'\) are continuous. For a wave of unit amplitude arriving from \(a\) this means

\[
1+r_{ab}=t_{ab},\qquad N_a(1-r_{ab})=N_bt_{ab}.
\]

Substituting the first equation into the second and solving gives

\[
r_{ab}=\frac{N_a-N_b}{N_a+N_b},\qquad t_{ab}=\frac{2N_a}{N_a+N_b}.
\]

Label air 0, film 1 and glass 2, and let \(\beta=k_0Nd\). Light that crosses the film once emerges with amplitude \(t_{01}t_{12}e^{i\beta}\). Each further round trip multiplies this by

\[
q=r_{12}\,r_{10}\,e^{2i\beta}.
\]

Here \(|q|<1\), so the geometric series of all passes converges:

\[
t=\frac{t_{01}t_{12}e^{i\beta}}{1-q},\qquad T=\frac{n_s}{n_0}|t|^2 .
\]

The ratio \(n_s/n_0\) appears because flux is proportional to index times \(|E|^2\).

For the first pass alone, \(|t_{01}|^2=4/66.25=0.0604\) and \(|t_{12}|^2=4\times51.25/73.48=2.790\). The second exceeds 1 because it is a ratio of squared fields, not of fluxes. The contribution is

\[
1.44\times0.0604\times2.790\times0.8855=0.215 .
\]

For the later passes, \(r_{10}=0.758+0.045i\), \(r_{12}=0.669+0.059i\) and \(2\beta=0.568+0.122i\). Multiplying out gives \(q=0.341+0.296i\), so \(|1-q|^2=0.522\) and

\[
T=\frac{0.215}{0.522}=0.412 .
\]

The film transmits about 41 percent, reflects 35 percent and absorbs 24 percent. The later passes raise the transmittance above the 21.5 percent of the first pass, because \(q\) has a positive real part large enough to make \(|1-q|<1\).

Reflection is not the whole difference. The net flux just inside the front face is \(1-R\), where \(R\) is the reflectance, and the net flux just inside the back face is \(T\). Their ratio is 63.4 percent, still far below 88.5 percent. The reason is the one met in part (b). In a film this thin \(|E|^2\) is roughly constant, and at the back face it carries a flux proportional to \(n_s|E|^2\), not \(n|E|^2\). In the same units the absorbed power is about \(2k_0n\kappa d|E|^2=\alpha d\,n|E|^2\), so

\[
\frac{T}{1-R}\approx\frac{n_s}{n_s+\alpha d\,n}=\frac{1}{1+0.1216\times7/1.44}=0.63 .
\]

For a given forward wave, the returning wave here lowers the net flux but raises \(|E|^2\) in the film, so a larger share of that flux is absorbed.

## Part (f)

*When can \(T_{\rm int}\) be compared with a measured transmittance? Comment on its use for a real memory cell.*

**Answer.** The comparison is fair when the faces reflect little. If the media on both sides had real index 7, equal to that of the film, the reflectance would be 0.32 percent and the transmittance 88.84 percent. The small remaining difference from \(T_{\rm int}\) comes from the step in \(\kappa\) at the faces, which still reflects. For a film between air and glass, the formula of part (e) relates the transmittance into the glass to \(\kappa\) when \(n\) and \(d\) are known. If the detector stands behind the glass, the reflection at the rear face of the glass must be included as well. Inserting the measured transmittance directly into \(e^{-\alpha d}\) would give a wrong \(\kappa\).

The values \(n=7\) and \(\kappa=1.5\) are rough figures in the regime of crystalline germanium-antimony-telluride films near 1550 nm. The amorphous state absorbs much less there, and this contrast can store information. Composition, partial crystallization and temperature all alter \(\kappa\); a 10 percent change shifts \(T_{\rm int}\) by about one percentage point. Real faces matter far more: with the air and glass of part (e), the transmittance is 41 percent instead of 88.5 percent. In many integrated cells the light runs along a waveguide beneath the film and overlaps it only partly. The loss then depends on the guided mode and the cell length, so neither percentage is the transmission of such a cell.

The numerical output lists the main results; the intermediate values in parts (d) and (e) follow from the formulas given there. The output includes the result of a direct integration of the wave equation for the forward wave with \(n=7\), \(\kappa=1.5\) and \(d=10\) nm, which also gives 88.55 percent to two decimals.

## Table of computed values

```
INPUTS
vacuum wavelength: 1550 nm
extinction coefficient: 1.5 (no unit)
film thickness: 10 nm
SINGLE PASS
absorption coefficient alpha: 0.012161 1/nm
alpha in engineering unit: 121610 1/cm
depth 1/alpha: 82.2 nm
exponent alpha*d: 0.12161 (no unit)
internal transmission, formula: 88.55 %
internal transmission, wave equation: 88.55 %
absorbed in one pass: 11.45 %
loss in one pass: 0.528 dB
linear estimate 1 - alpha*d: 87.84 %
amplitude ratio (not power): 94.10 %
REAL FACES, rough indices
film index n: 7.0 (no unit)
air index: 1.0 (no unit)
glass index: 1.44 (no unit)
air/film/glass reflectance: 35.1 %
air/film/glass transmittance: 41.2 %
air/film/glass absorptance: 23.8 %
transmittance, first pass alone: 21.5 %
net flux ratio back/front, all passes: 63.4 %
matched surroundings reflectance: 0.32 %
matched surroundings transmittance: 88.84 %
OTHER CHANGES OF INTERNAL TRANSMISSION
kappa = 1.35: 89.63 %
kappa = 1.65: 87.48 %
thickness = 9 nm: 89.63 %
thickness = 11 nm: 87.48 %
incidence from air at 60 degrees: 88.47 %
```
